# Open-shell T1 and D1 diagnostics from spin-symmetric ROHF singles amplitudes: a numerical check

```python
"""
Open-shell T1 and D1 diagnostics from ROHF-based CCSD singles.

Orbital spaces: docc (i, doubly occupied), open (x, spin up), virt (a).
ta[i or x, a], tb[i, x or a] : spin-up and spin-down singles amplitudes.
hp = (ta+tb)/2 for i->a,  hx = tb(i->x)/sqrt2,  xp = ta(x->a)/sqrt2.
Result under test, with N correlated electrons:
    T1 = sqrt((|hp|^2 + |hx|^2 + |xp|^2) / N)     (Frobenius norms)
    D1 = largest singular value found among hp, hx, xp
The spin-polarization amplitudes v = (ta-tb)/2 for i->a do not enter.
"""
import re
import numpy as np
import scipy.sparse as sp
from scipy.linalg import expm, null_space
from scipy.constants import physical_constants
from pyscf import gto, scf, cc

EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)


def two_norm(m):
    return np.linalg.norm(m, 2) if m.size else 0.0


def blocks(ta, tb, nd, no):
    hp = (ta[:nd] + tb[:, no:]) / 2
    v = (ta[:nd] - tb[:, no:]) / 2
    return hp, tb[:, :no] / np.sqrt(2), ta[nd:] / np.sqrt(2), v


def diagnostics(ta, tb, nd, no):
    hp, hx, xp, _ = blocks(ta, tb, nd, no)
    total = sum(np.sum(m**2) for m in (hp, hx, xp))
    return (np.sqrt(total / (2 * nd + no)),
            max(two_norm(m) for m in (hp, hx, xp)))


def check_bounds(ta, tb, nd, no):
    """T1 <= D1 <= sqrt(N) T1, and the bound for one combined matrix."""
    t1, d1 = diagnostics(ta, tb, nd, no)
    hp, hx, xp, _ = blocks(ta, tb, nd, no)
    combined = np.block([[hx, hp], [np.zeros((no, no)), xp]])
    norm = two_norm(combined)
    assert t1 <= d1 + 1e-12 and d1 <= np.sqrt(2 * nd + no) * t1 + 1e-12
    assert d1 - 1e-12 <= norm <= (1 + np.sqrt(5)) / 2 * d1 + 1e-12
    return norm


# ---------- Fock-space tests: 2 docc, 2 open, 2 virt orbitals, S = 1 ----------
nd, no, nv = 2, 2, 2
norb = nd + no + nv
nso = 2 * norb
lower = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
parity = sp.diags([1.0, -1.0])
ann = []
for k in range(nso):
    op = sp.identity(1)
    for m in range(nso):
        factor = parity if m < k else (lower if m == k else sp.identity(2))
        op = sp.kron(op, factor, format="csr")
    ann.append(op)
cre = [op.T.tocsr() for op in ann]


def so(p, spin):
    return 2 * p + spin          # spin 0 is up, 1 is down


ref = np.zeros(2**nso)
ref[0] = 1.0
for p in range(nd + no):
    ref = cre[so(p, 0)] @ ref
    if p < nd:
        ref = cre[so(p, 1)] @ ref

splus = sum(cre[so(p, 0)] @ ann[so(p, 1)] for p in range(norb))
sz = sum(0.5 * (cre[so(p, 0)] @ ann[so(p, 0)]
                - cre[so(p, 1)] @ ann[so(p, 1)]) for p in range(norb))
s2 = splus.T @ splus + sz @ sz + sz
spin = no / 2
assert np.allclose(s2 @ ref, spin * (spin + 1) * ref)

ta = rng.normal(size=(nd + no, nv))
tb = rng.normal(size=(nd, no + nv))
columns, amps = [], []
for p in range(nd + no):
    for a in range(nv):
        columns.append(cre[so(nd + no + a, 0)] @ (ann[so(p, 0)] @ ref))
        amps.append(ta[p, a])
for i in range(nd):
    for q in range(no + nv):
        columns.append(cre[so(nd + q, 1)] @ (ann[so(i, 1)] @ ref))
        amps.append(tb[i, q])
singles, amps = np.array(columns).T, np.array(amps)
assert np.allclose(singles.T @ singles, np.eye(len(amps)))

# pure-spin part of the singles space = numerical kernel of S+
kernel = null_space(splus @ singles)
assert kernel.shape[1] == nd * nv + nd * no + no * nv
pure = kernel @ (kernel.T @ amps)
t1_fock = np.sqrt(pure @ pure / (2 * (2 * nd + no)))
t1_formula, d1_formula = diagnostics(ta, tb, nd, no)
assert abs(t1_fock - t1_formula) < 1e-10
v_fock = blocks(ta, tb, nd, no)[3]
rejected = singles @ (amps - pure)
assert abs(rejected @ rejected - 2 * np.sum(v_fock**2)) < 1e-10
raised = splus @ (singles @ amps)
assert abs(raised @ raised - 4 * np.sum(v_fock**2)) < 1e-10

# spin content of the rejected part: only S and S+1
shifted = s2 @ rejected - spin * (spin + 1) * rejected
excess = rejected @ shifted / (rejected @ rejected)
high = shifted / (2 * (spin + 1))
weight = high @ high / (rejected @ rejected)
assert abs(excess - 2) < 1e-10 and abs(weight - 1 / (spin + 1)) < 1e-10


def excite(a, p):
    return sum(cre[so(a, s)] @ (ann[so(p, s)] @ ref) for s in (0, 1))


def scan_direction(sources, targets, amp):
    """Largest state norm / sqrt2 on exciting from one orbital direction."""
    states = np.array([[excite(a, p) for a in targets] for p in sources])
    best = 0.0
    for theta in np.linspace(0, np.pi, 721):
        c = np.array([np.cos(theta), np.sin(theta)])
        state = np.einsum("a,p,pak->k", c @ amp, c, states)
        best = max(best, np.linalg.norm(state) / np.sqrt(2))
    return best


D, O, V = range(0, 2), range(2, 4), range(4, 6)
d1_fock = max(scan_direction(D, V, (ta[:nd] + tb[:, no:]) / 2),
              scan_direction(D, O, tb[:, :no]),
              scan_direction(O, V, ta[nd:]))
assert abs(d1_fock - d1_formula) < 1e-4 * d1_formula   # angular grid error
for _ in range(200):
    check_bounds(rng.normal(size=(4, 3)), rng.normal(size=(2, 5)), 2, 2)


# ---------- ROHF-based CCSD ----------
def rohf(atom, charge=0, nopen=0, occupation=None):
    mol = gto.M(atom=atom, basis="6-31g", charge=charge, spin=nopen,
                symmetry=occupation is not None, verbose=0)
    mf = scf.RHF(mol)            # gives ROHF when open shells are present
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-12, 1e-7, 200
    if occupation is not None:
        mf.irrep_nelec = occupation
    mf.kernel()
    assert mf.converged
    occ, energy = np.array(mf.mo_occ), np.array(mf.mo_energy)
    order = np.lexsort((energy, -occ))
    return mf, np.array(mf.mo_coeff)[:, order], occ[order]


def make_cc(mf, coeff, occ, frozen):
    """Spin-orbital CCSD object that keeps the ROHF orbitals for both spins."""
    u = scf.UHF(mf.mol)
    u.mo_coeff = np.array([coeff, coeff])
    u.mo_occ = np.array([occ > 0, occ == 2], dtype=float)
    u.mo_energy = np.zeros((2, len(occ)))
    u.e_tot, u.converged = mf.e_tot, True
    solver = cc.UCCSD(u, frozen=frozen)
    solver.verbose, solver.max_cycle = 0, 200
    solver.conv_tol, solver.conv_tol_normt = 1e-11, 1e-8
    return u, solver


def run_cc(mf, coeff, occ, frozen):
    _, solver = make_cc(mf, coeff, occ, frozen)
    solver.kernel()
    assert solver.converged
    return solver.t1[0], solver.t1[1], solver.e_corr


half = np.deg2rad(134.0 / 2)
r_ch = 1.08
ch2 = [["C", (0, 0, 0)],
       ["H", (0, r_ch * np.sin(half), r_ch * np.cos(half))],
       ["H", (0, -r_ch * np.sin(half), r_ch * np.cos(half))]]
sigma = {"A1": (5, 4), "E1x": (1, 1), "E1y": (1, 1)}


def cn(r):
    return [["C", (0, 0, 0)], ["N", (0, 0, r)]]


cases = [("CH2 triplet, 1.08 angstrom, 134 deg", ch2, 2, None, 1),
         ("CN doublet sigma, 1.17 angstrom", cn(1.17), 1, sigma, 2),
         ("CN doublet sigma, 1.50 angstrom", cn(1.50), 1, sigma, 2)]
print("ROHF-CCSD/6-31G, frozen core; diagnostics have no unit")
saved = None
for label, atom, nopen, occupation, frozen in cases:
    mf, coeff, occ = rohf(atom, 0, nopen, occupation)
    ta, tb, ecorr = run_cc(mf, coeff, occ, frozen)
    nd = int(np.sum(occ == 2)) - frozen
    nel = 2 * nd + nopen
    hp, hx, xp, v = blocks(ta, tb, nd, nopen)
    t1, d1 = diagnostics(ta, tb, nd, nopen)
    combined = check_bounds(ta, tb, nd, nopen)
    plain_t1 = np.sqrt((np.sum(ta**2) + np.sum(tb**2)) / (2 * nel))
    plain_d1 = max(two_norm(ta), two_norm(tb))
    print(f"{label}: N = {nel}, docc = {nd}, open = {nopen}")
    print(f"  ROHF energy {mf.e_tot*EV:.3f} eV, "
          f"correlation {ecorr*EV:.3f} eV")
    print(f"  sum s^2 (i->a)        {np.sum(hp**2):.3e}")
    print(f"  half sum tb^2 (i->x)  {np.sum(hx**2):.3e}")
    print(f"  half sum ta^2 (x->a)  {np.sum(xp**2):.3e}")
    print(f"  sum v^2 (excluded)    {np.sum(v**2):.3e}")
    print(f"  class 2-norms hp, hx, xp: {two_norm(hp):.5f}, "
          f"{two_norm(hx):.5f}, {two_norm(xp):.5f}")
    print(f"  T1 = {t1:.5f}, D1 = {d1:.5f}")
    print(f"  with v kept: T1 {plain_t1:.5f}, "
          f"spin-orbital 2-norm {plain_d1:.5f}")
    print(f"  combined-matrix 2-norm {combined:.5f}")
    if saved is None:
        saved = (mf, coeff, occ, frozen, nd, nopen, t1, d1)

# ---------- invariance to rotations inside each orbital space ----------
mf, coeff, occ, frozen, nd, no, t1_ref, d1_ref = saved
rotated = coeff.copy()
edges = [frozen, frozen + nd, frozen + nd + no, len(occ)]
for lo, hi in zip(edges[:-1], edges[1:]):
    g = 0.15 * rng.normal(size=(hi - lo, hi - lo))
    rotated[:, lo:hi] = coeff[:, lo:hi] @ expm(g - g.T)
ta, tb, _ = run_cc(mf, rotated, occ, frozen)
t1_rot, d1_rot = diagnostics(ta, tb, nd, no)
assert abs(t1_rot - t1_ref) < 1e-6 and abs(d1_rot - d1_ref) < 1e-6

# ---------- ROHF stationarity conditions and the origin of v ----------
u, _ = make_cc(mf, coeff, occ, frozen)
fa, fb = [coeff.T @ f @ coeff for f in u.get_fock(dm=u.make_rdm1())]
nclosed = frozen + nd
i_, x_, a_ = (slice(0, nclosed), slice(nclosed, nclosed + no),
              slice(nclosed + no, None))
assert np.abs(fa[i_, a_] + fb[i_, a_]).max() < 1e-5
assert np.abs(fb[i_, x_]).max() < 1e-5
assert np.abs(fa[x_, a_]).max() < 1e-5
eri = mf.mol.intor("int2e")
exchange = np.einsum("pqrs,pi,qx,rx,sa->ia", eri, coeff[:, i_],
                     coeff[:, x_], coeff[:, x_], coeff[:, a_], optimize=True)
assert np.abs(fa[i_, a_] + exchange / 2).max() < 1e-5
largest_f = np.abs(fa[frozen:nclosed, a_]).max()


def scaled_singles(lam):
    """CCSD for H0 + lam (H - H0), H0 = spin-averaged diagonal Fock."""
    _, solver = make_cc(mf, coeff, occ, frozen)
    solver.conv_tol, solver.conv_tol_normt = 1e-14, 1e-10
    eris = solver.ao2mo()
    eps = (np.diag(eris.focka) + np.diag(eris.fockb)) / 2
    h0 = np.diag(eps)
    first = (eris.focka - eris.fockb)[:nd, nd + no:] / 2
    first = first / (eps[:nd, None] - eps[None, nd + no:])
    eris.focka = h0 + lam * (eris.focka - h0)
    eris.fockb = h0 + lam * (eris.fockb - h0)
    eris.fock = (eris.focka, eris.fockb)
    eris.mo_energy = (np.diag(eris.focka).copy(), np.diag(eris.fockb).copy())
    count = 0
    for name, value in list(vars(eris).items()):
        if re.fullmatch("[ovOV]{4}", name) and value is not None:
            setattr(eris, name, np.asarray(value) * lam)
            count += 1
    assert count >= 15
    solver.kernel(eris=eris)
    assert solver.converged
    hp, hx, xp, v = blocks(solver.t1[0], solver.t1[1], nd, no)
    kept = np.sqrt(sum(np.sum(m**2) for m in (hp, hx, xp)))
    return kept, v, first


lam = 0.02
kept_full, v_full, v_first = scaled_singles(lam)
kept_half, v_half, _ = scaled_singles(lam / 2)
ratio_kept = kept_half / kept_full
ratio_v = np.linalg.norm(v_half) / np.linalg.norm(v_full)
assert abs(ratio_kept - 0.25) < 0.02 and abs(ratio_v - 0.5) < 0.02
# Extrapolation removes the next order in the perturbation strength.
v_limit = 2 * v_half / (lam / 2) - v_full / lam
assert np.linalg.norm(v_limit - v_first) < 0.01 * np.linalg.norm(v_first)

# ---------- closed-shell limit against a spin-adapted solver ----------
mf, coeff, occ = rohf(cn(1.17), charge=-1)
ta, tb, _ = run_cc(mf, coeff, occ, 2)
t1_open, d1_open = diagnostics(ta, tb, ta.shape[0], 0)
closed = cc.RCCSD(mf, frozen=2)
closed.verbose, closed.max_cycle = 0, 200
closed.conv_tol, closed.conv_tol_normt = 1e-11, 1e-8
closed.kernel()
assert closed.converged
t = closed.t1
t1_closed = np.sqrt(np.sum(t**2) / (2 * t.shape[0]))
d1_closed = np.sqrt(np.linalg.eigvalsh(t @ t.T)[-1])
assert abs(t1_open - t1_closed) < 1e-6
assert abs(d1_open - d1_closed) < 1e-6

print("CN anion, closed shell, 1.17 angstrom, N =", 2 * t.shape[0])
print(f"  open-shell formulas:    T1 {t1_open:.5f}, D1 {d1_open:.5f}")
print(f"  closed-shell solver:    T1 {t1_closed:.5f}, D1 {d1_closed:.5f}")
print("CH2 triplet, further checks")
print(f"  largest valence |f_alpha(i,a)| {largest_f*EV:.4f} eV")
print(f"  first-order norm of v {np.linalg.norm(v_first):.5f}")
print(f"  halving perturbation from {lam}: kept norm x {ratio_kept:.4f}, "
      f"v norm x {ratio_v:.4f}")
print(f"  rotated orbitals: T1 {t1_rot:.5f}, D1 {d1_rot:.5f}")
print("Fock-space model, S = 1, random amplitudes")
print(f"  T1 by projection {t1_fock:.6f}, by formula {t1_formula:.6f}")
print(f"  D1 by scan {d1_fock:.5f}, by formula {d1_formula:.5f}")
print(f"  rejected part: <S^2> excess {excess:.4f}, "
      f"weight of S+1 {weight:.4f}")
print("OK")
```

Output:

```
ROHF-CCSD/6-31G, frozen core; diagnostics have no unit
CH2 triplet, 1.08 angstrom, 134 deg: N = 6, docc = 2, open = 2
  ROHF energy -1058.708 eV, correlation -1.972 eV
  sum s^2 (i->a)        9.169e-05
  half sum tb^2 (i->x)  5.443e-07
  half sum ta^2 (x->a)  2.104e-04
  sum v^2 (excluded)    2.424e-03
  class 2-norms hp, hx, xp: 0.00692, 0.00074, 0.01450
  T1 = 0.00710, D1 = 0.01450
  with v kept: T1 0.02132, spin-orbital 2-norm 0.04678
  combined-matrix 2-norm 0.01567
CN doublet sigma, 1.17 angstrom: N = 9, docc = 4, open = 1
  ROHF energy -2507.255 eV, correlation -5.818 eV
  sum s^2 (i->a)        1.499e-03
  half sum tb^2 (i->x)  2.151e-02
  half sum ta^2 (x->a)  1.504e-04
  sum v^2 (excluded)    4.495e-03
  class 2-norms hp, hx, xp: 0.02695, 0.14667, 0.01227
  T1 = 0.05073, D1 = 0.14667
  with v kept: T1 0.05543, spin-orbital 2-norm 0.20910
  combined-matrix 2-norm 0.14672
CN doublet sigma, 1.50 angstrom: N = 9, docc = 4, open = 1
  ROHF energy -2503.537 eV, correlation -7.195 eV
  sum s^2 (i->a)        1.914e-02
  half sum tb^2 (i->x)  1.905e-02
  half sum ta^2 (x->a)  1.124e-04
  sum v^2 (excluded)    1.660e-03
  class 2-norms hp, hx, xp: 0.09589, 0.13801, 0.01060
  T1 = 0.06524, D1 = 0.13801
  with v kept: T1 0.06664, spin-orbital 2-norm 0.19558
  combined-matrix 2-norm 0.14049
CN anion, closed shell, 1.17 angstrom, N = 10
  open-shell formulas:    T1 0.01430, D1 0.03078
  closed-shell solver:    T1 0.01430, D1 0.03078
CH2 triplet, further checks
  largest valence |f_alpha(i,a)| 0.6501 eV
  first-order norm of v 0.02885
  halving perturbation from 0.02: kept norm x 0.2490, v norm x 0.4981
  rotated orbitals: T1 0.00710, D1 0.01450
Fock-space model, S = 1, random amplitudes
  T1 by projection 0.638659, by formula 0.638659
  D1 by scan 1.20107, by formula 1.20107
  rejected part: <S^2> excess 2.0000, weight of S+1 0.5000
OK
```
